# Exact Kohn–Sham and correlation potentials of Hooke's atom: a numerical check

```python
"""Hooke's atom, k = 1/4: exact density and Kohn-Sham potentials.

Result under test (Hartree atomic units, singlet ground state, E = 2):
  Psi = N (1+r12/2) exp(-(r1^2+r2^2)/4)
  n = 2 g G / ((2 pi)^(3/2) C),  C = 5/2 + 4/sqrt(pi)
  G = 7/4 + r^2/4 + (r+1/r) F + a g
  v_s = r^2/8 + 1/2 + (lap G - r G')/(4G) - (G'/G)^2/8
  v_c = v_s - r^2/8 - v_H/2, with orbital energy 5/4.
Symbols: a = sqrt(2/pi), g = exp(-r^2/2), F = erf(r/sqrt(2)),
r = distance from the trap centre, v_H = Hartree potential.
"""
import numpy as np
import sympy as sp
from scipy.constants import physical_constants
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erf

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
a = np.sqrt(2 / np.pi)
C = 2.5 + 4 / np.sqrt(np.pi)
omega = np.sqrt(0.25)
E_two = 2.0
E_one = 1.5 * omega
eps = E_two - E_one


def shape(r):
    """G, its radial derivative and its Laplacian."""
    g, F = np.exp(-r**2 / 2), erf(r / np.sqrt(2))
    G = 7 / 4 + r**2 / 4 + (r + 1 / r) * F + a * g
    dG = r / 2 + (1 - 1 / r**2) * F + a * g / r
    lapG = 3 / 2 + 2 * F / r
    return G, dG, lapG


def density(r):
    return 2 * np.exp(-r**2 / 2) * shape(r)[0] / ((2 * np.pi)**1.5 * C)


def v_hxc(r):
    G, dG, lapG = shape(r)
    return 0.5 + (lapG - r * dG) / (4 * G) - (dG / G)**2 / 8


def v_hartree(r):
    g, F = np.exp(-r**2 / 2), erf(r / np.sqrt(2))
    total = (5 * F + 8 / np.sqrt(np.pi) * erf(r) - a * r * g / 2
             - 6 * a * g * F + 2 * r * (1 - F**2))
    return total / (C * r)


def v_corr(r):
    return v_hxc(r) - v_hartree(r) / 2


def gauss(lo, hi, count):
    x, w = np.polynomial.legendre.leggauss(count)
    return lo + (hi - lo) * (x + 1) / 2, w * (hi - lo) / 2


# The Hamiltonian applied to Psi in six Cartesian coordinates
q = sp.symbols("x1 y1 z1 x2 y2 z2", real=True)
r12 = sp.sqrt(sum((q[i] - q[i + 3])**2 for i in range(3)))
square_sum = sum(c**2 for c in q)
Psi = (1 + r12 / 2) * sp.exp(-square_sum / 4)
HPsi = (-sum(sp.diff(Psi, c, 2) for c in q) / 2
        + (square_sum / 8 + 1 / r12) * Psi)
local_energy = sp.lambdify(q, HPsi / Psi, "numpy")
rng = np.random.default_rng(4)
local_values = [local_energy(*rng.normal(size=6)) for _ in range(8)]
assert np.allclose(local_values, E_two, atol=1e-9)

# Lowest relative level by diagonalization
h = 0.01
s_grid = h * np.arange(1, 2000)
e_rel = eigh_tridiagonal(2 / h**2 + s_grid**2 / 16 + 1 / s_grid,
                         -np.ones(len(s_grid) - 1) / h**2,
                         select="i", select_range=(0, 0))[0][0]
assert abs(e_rel + E_one - E_two) < 1e-4  # second-order grid error


# Density by direct integration of Psi^2 over the second electron
def density_unnormalized(r):
    total = 0.0
    for lo, hi in ((0.0, r), (r, r + 14.0)):
        r2, w2 = gauss(lo, hi, 70)
        for radius, weight in zip(r2, w2):
            d, wd = gauss(abs(r - radius), r + radius, 4)
            inner = np.sum(wd * d * (1 + d / 2)**2)
            total += weight * radius / r * inner * np.exp(-radius**2 / 2)
    return 2 * 2 * np.pi * np.exp(-r**2 / 2) * total


r_norm, w_norm = gauss(0, 12, 60)
raw = np.array([density_unnormalized(r) for r in r_norm])
norm_direct = np.sum(w_norm * 4 * np.pi * r_norm**2 * raw) / 2
density_error = np.max(np.abs(raw / norm_direct - density(r_norm)))
assert density_error < 1e-9

# Forward Kohn-Sham problem in the derived potential
h = 0.005
r_grid = h * np.arange(1, 2800)
levels, vectors = eigh_tridiagonal(
    1 / h**2 + r_grid**2 / 8 + v_hxc(r_grid),
    -np.ones(len(r_grid) - 1) / (2 * h**2),
    select="i", select_range=(0, 0))
eps_grid = levels[0]
n_grid = 2 * vectors[:, 0]**2 / (h * 4 * np.pi * r_grid**2)
ks_density_error = np.max(np.abs(n_grid - density(r_grid)))
assert abs(eps_grid - eps) < 1e-5  # second-order grid error
assert ks_density_error < 1e-5

# Hartree potential by radial quadrature of the density
for r in (0.2, 1.0, 2.5, 6.0):
    x_in, w_in = gauss(0, r, 80)
    x_out, w_out = gauss(r, r + 14, 120)
    direct = 4 * np.pi * (np.sum(w_in * x_in**2 * density(x_in)) / r
                          + np.sum(w_out * x_out * density(x_out)))
    assert abs(direct - v_hartree(r)) < 1e-10

# Limits at the centre and at large distance
n0 = 2 * (7 / 4 + 2 * a) / ((2 * np.pi)**1.5 * C)
vhxc0 = 0.5 + (1.5 + 2 * a) / (7 + 8 * a)
vh0 = (4.5 * a + 4 / np.pi + 2) / C
vc0 = vhxc0 - vh0 / 2
r_small, r_far = 1e-3, 1000.0
assert abs(density(r_small) - n0) < 1e-6
assert abs(v_hxc(r_small) - vhxc0) < 1e-6
assert abs(v_hartree(r_small) - vh0) < 1e-6
tail = r_far**2 * v_corr(r_far)
assert abs(tail - (0.5 - 4 / r_far)) < 1e-4  # next term is O(1/r^2)

# Sign pattern, zeros and extrema of the correlation potential
scan = np.linspace(0.01, 60, 6000)
values = v_corr(scan)
changes = np.where(values[:-1] * values[1:] < 0)[0]
assert len(changes) == 2 and values[0] > 0 and values[-1] > 0
zero_in, zero_out = [brentq(v_corr, scan[i], scan[i + 1]) for i in changes]
r_min = minimize_scalar(v_corr, bounds=(zero_in, zero_out),
                        method="bounded", options={"xatol": 1e-8}).x
r_max = minimize_scalar(lambda r: -v_corr(r), bounds=(zero_out, 40),
                        method="bounded", options={"xatol": 1e-8}).x
assert v_corr(r_min) <= values.min() + 1e-10
assert v_corr(r_max) >= values[scan > zero_out].max() - 1e-10

# Energies from the density and, independently, from the wavefunction
x, w = gauss(0, 14, 240)
measure = w * 4 * np.pi * x**2 * density(x)
G, dG, _ = shape(x)
log_slope = -x / 2 + dG / (2 * G)
electron_count = np.sum(measure)
T_s = np.sum(measure * log_slope**2) / 2
E_ext = np.sum(measure * x**2 / 8)
U = np.sum(measure * v_hartree(x)) / 2
E_x = -U / 2
E_c = E_two - T_s - E_ext - U - E_x
s, ws = gauss(0, 22, 240)
phi = (1 + s / 2) * np.exp(-s**2 / 8)
dphi = (0.5 - s / 4 * (1 + s / 2)) * np.exp(-s**2 / 8)
rel_norm = np.sum(ws * s**2 * phi**2)
T = E_one / 2 + np.sum(ws * s**2 * dphi**2) / rel_norm
V_ee = np.sum(ws * s * phi**2) / rel_norm
T_c = T - T_s
assert abs(electron_count - 2) < 1e-10
assert abs(T + E_ext + V_ee - E_two) < 1e-9
assert abs(T_c + V_ee - U - E_x - E_c) < 1e-9
step = 1e-4
slope_vc = (v_corr(x + step) - v_corr(x - step)) / (2 * step)
virial = -np.sum(measure * x * slope_vc)
assert abs(virial - (E_c + T_c)) < 1e-7

print("Hooke's atom, force constant 1/4; Hartree atomic units")
print(f"Trap frequency omega = {omega:.4f} hartree")
print(f"Two-electron energy = {E_two:.6f} hartree")
print(f"Local energy, min and max over 8 points = "
      f"{min(local_values):.9f}, {max(local_values):.9f} hartree")
print(f"One-electron energy = {E_one:.6f} hartree")
print(f"Relative level on grid = {e_rel:.6f} hartree")
print(f"Orbital energy E(2)-E(1) = {eps:.6f} hartree")
print(f"Orbital energy = {eps * HARTREE_EV:.4f} eV")
print(f"Orbital energy from forward KS solve = {eps_grid:.6f} hartree")
print(f"Constant C = {C:.6f} (dimensionless)")
print(f"Integrated density = {electron_count:.8f} electrons")
print(f"Largest density error, quadrature = {density_error:.1e} bohr^-3")
print(f"Largest density error, KS grid = {ks_density_error:.1e} bohr^-3")
print("Columns: r (bohr), n (bohr^-3), then v_s, v_H, v_Hxc, v_x, v_c")
print("(all potentials in hartree)")
print(f"{0:5.1f} {n0:.6f} {vhxc0:.5f} {vh0:.5f} {vhxc0:.5f} "
      f"{-vh0 / 2:.5f} {vc0:.5f}")
for r in (0.5, 1.0, 1.5, 2.0, 3.0, 4.0, 5.0, 6.0, 8.0, 10.0):
    print(f"{r:5.1f} {density(r):.3e} {r**2 / 8 + v_hxc(r):.5f} "
          f"{v_hartree(r):.5f} {v_hxc(r):.5f} "
          f"{-v_hartree(r) / 2:.5f} {v_corr(r):.5f}")
print(f"Inner zero of v_c: r = {zero_in:.4f} bohr")
print(f"Minimum of v_c: r = {r_min:.4f} bohr, "
      f"value = {v_corr(r_min):.6f} hartree")
print(f"Outer zero of v_c: r = {zero_out:.4f} bohr")
print(f"Outer maximum of v_c: r = {r_max:.4f} bohr, "
      f"value = {v_corr(r_max):.6f} hartree")
print(f"r^2 v_c at r = {r_far:.0f} bohr: {tail:.6f} hartree bohr^2")
print(f"Kinetic energy T = {T:.6f} hartree")
print(f"Kohn-Sham kinetic energy T_s = {T_s:.6f} hartree")
print(f"Trap energy E_ext = {E_ext:.6f} hartree")
print(f"Electron repulsion V_ee = {V_ee:.6f} hartree")
print(f"Hartree energy U = {U:.6f} hartree")
print(f"Exchange energy E_x = {E_x:.6f} hartree")
print(f"Correlation energy E_c = {E_c:.6f} hartree")
print(f"Correlation energy E_c = {E_c * HARTREE_EV:.4f} eV")
print(f"Kinetic correlation T_c = {T_c:.6f} hartree")
print(f"E_c + T_c = {E_c + T_c:.6f} hartree")
print(f"Virial integral of v_c = {virial:.6f} hartree")
print("all assertions hold")
```

Output:

```
Hooke's atom, force constant 1/4; Hartree atomic units
Trap frequency omega = 0.5000 hartree
Two-electron energy = 2.000000 hartree
Local energy, min and max over 8 points = 2.000000000, 2.000000000 hartree
One-electron energy = 0.750000 hartree
Relative level on grid = 1.249998 hartree
Orbital energy E(2)-E(1) = 1.250000 hartree
Orbital energy = 34.0142 eV
Orbital energy from forward KS solve = 1.249999 hartree
Constant C = 4.756758 (dimensionless)
Integrated density = 2.00000000 electrons
Largest density error, quadrature = 8.6e-16 bohr^-3
Largest density error, KS grid = 2.3e-07 bohr^-3
Columns: r (bohr), n (bohr^-3), then v_s, v_H, v_Hxc, v_x, v_c
(all potentials in hartree)
  0.0 0.089319 0.73132 1.44294 0.73132 -0.72147 0.00985
  0.5 8.184e-02 0.72840 1.39737 0.69715 -0.69868 -0.00153
  1.0 6.233e-02 0.73903 1.27410 0.61403 -0.63705 -0.02303
  1.5 3.856e-02 0.79966 1.10716 0.51841 -0.55358 -0.03517
  2.0 1.895e-02 0.93403 0.93490 0.43403 -0.46745 -0.03342
  3.0 2.175e-03 1.44115 0.66333 0.31615 -0.33167 -0.01551
  4.0 8.956e-05 2.24546 0.49992 0.24546 -0.24996 -0.00450
  5.0 1.313e-06 3.32474 0.40000 0.19974 -0.20000 -0.00025
  6.0 6.878e-09 4.66798 0.33333 0.16798 -0.16667 0.00132
  8.0 8.748e-15 8.12700 0.25000 0.12700 -0.12500 0.00200
 10.0 1.897e-22 12.60185 0.20000 0.10185 -0.10000 0.00185
Inner zero of v_c: r = 0.4613 bohr
Minimum of v_c: r = 1.6638 bohr, value = -0.035902 hartree
Outer zero of v_c: r = 5.1082 bohr
Outer maximum of v_c: r = 8.1457 bohr, value = 0.002006 hartree
r^2 v_c at r = 1000 bohr: 0.496010 hartree bohr^2
Kinetic energy T = 0.664418 hartree
Kohn-Sham kinetic energy T_s = 0.635246 hartree
Trap energy E_ext = 0.888139 hartree
Electron repulsion V_ee = 0.447443 hartree
Hartree energy U = 1.030250 hartree
Exchange energy E_x = -0.515125 hartree
Correlation energy E_c = -0.038510 hartree
Correlation energy E_c = -1.0479 eV
Kinetic correlation T_c = 0.029172 hartree
E_c + T_c = -0.009338 hartree
Virial integral of v_c = -0.009338 hartree
all assertions hold
```
